# The Band Gradient in a Nonorthogonal Local Basis: a program that tests the result

```python
"""
Result under test: for H(k) c = E S(k) c with c^dagger S c = 1,
    dE/dk = c^dagger (dH/dk - E dS/dk) c        (nondegenerate band).
The "naive" gradient c^dagger (dH/dk) c omits the overlap term.
Two-orbital chain: period a, orbital B displaced by tau from A, on-site
energy eps, bond hoppings beta_j + eps*s_j, bond overlaps s_j (j = 1, 2).
phase_tau = 0 means phases from cell vectors; phase_tau = tau means phases
from the full distance between orbitals. Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.linalg import eigh

a, tau = 2.45, 1.20
beta = np.array([-2.9, -2.1])
s = np.array([0.14, 0.11])
eps_vacuum = -4.5
bond_length = 1.40
zeta = 1.625                      # Slater exponent of carbon 2p, 1/bohr

hbar_eVs = const.hbar / const.e
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2


def chain(k, eps=0.0, phase_tau=0.0, second=(0.0, 0.0), hop=beta, ov=s):
    """H, S and their k derivatives; second = (hopping, overlap) at distance a."""
    d = np.array([phase_tau, phase_tau - a])
    phase = np.exp(1j * k * d)

    def build(diagonal, bonds, far):
        off, doff = np.sum(bonds * phase), np.sum(1j * d * bonds * phase)
        diag = diagonal + 2 * far * np.cos(k * a)
        ddiag = -2 * a * far * np.sin(k * a)
        return (np.array([[diag, off], [np.conj(off), diag]]),
                np.array([[ddiag, doff], [np.conj(doff), ddiag]]))

    H, dH = build(eps, hop + eps * ov, second[0] + eps * second[1])
    S, dS = build(1.0, ov, second[1])
    return H, S, dH, dS


def gradients(k, band, **options):
    """Energy, full gradient, naive gradient, c^dagger S' c."""
    H, S, dH, dS = chain(k, **options)
    E, C = eigh(H, S)
    c = C[:, band]
    naive = np.vdot(c, dH @ c).real
    overlap_term = np.vdot(c, dS @ c).real
    return E[band], naive - E[band] * overlap_term, naive, overlap_term


def energy(k, band, **options):
    H, S, _, _ = chain(k, **options)
    return eigh(H, S, eigvals_only=True)[band]


def numerical_slope(k, band, step=1e-4, **options):
    return (energy(k + step, band, **options)
            - energy(k - step, band, **options)) / (2 * step)


# Bloch bands against direct diagonalization of a real-space ring
cells = 12
H_ring = eps_vacuum * np.eye(2 * cells)
S_ring = np.eye(2 * cells)
for n in range(cells):
    A, B, B_left = 2 * n, 2 * n + 1, (2 * n - 1) % (2 * cells)
    for j, partner in enumerate((B, B_left)):
        S_ring[A, partner] = S_ring[partner, A] = s[j]
        H_ring[A, partner] = H_ring[partner, A] = beta[j] + eps_vacuum * s[j]
ring_levels = eigh(H_ring, S_ring, eigvals_only=True)
bloch_levels = np.sort([energy(2 * np.pi * m / (cells * a), b, eps=eps_vacuum)
                        for m in range(cells) for b in (0, 1)])
ring_difference = np.max(np.abs(ring_levels - bloch_levels))
assert ring_difference < 1e-10

# General formula on a random four-orbital lattice in two dimensions
rng = np.random.default_rng(4)
vectors = np.array([[1.0, 0.0], [0.3, 1.2]])
H_hop = 0.10 * rng.normal(size=(2, 4, 4))
S_hop = 0.03 * rng.normal(size=(2, 4, 4))


def lattice(k, home, hops):
    M = home.astype(complex)
    dM = np.zeros((2, 4, 4), complex)
    for R, T in zip(vectors, hops):
        X = T * np.exp(1j * k @ R)
        M = M + X + X.conj().T
        for axis in (0, 1):
            Y = 1j * R[axis] * X
            dM[axis] += Y + Y.conj().T
    return M, dM


k2 = np.array([0.7, -0.4])
home_H, home_S = np.diag([-3.0, -1.0, 1.0, 3.0]), np.eye(4)
H4, dH4 = lattice(k2, home_H, H_hop)
S4, dS4 = lattice(k2, home_S, S_hop)
E4, C4 = eigh(H4, S4)
random_difference = 0.0
for axis in (0, 1):
    dk = 1e-4 * np.eye(2)[axis]
    up, down = [eigh(lattice(k2 + sign * dk, home_H, H_hop)[0],
                     lattice(k2 + sign * dk, home_S, S_hop)[0],
                     eigvals_only=True) for sign in (1, -1)]
    formula = [np.vdot(C4[:, n], (dH4[axis] - E4[n] * dS4[axis]) @ C4[:, n]).real
               for n in range(4)]
    random_difference = max(random_difference,
                            np.max(np.abs((up - down) / 2e-4 - formula)))
assert random_difference < 1e-5


def relative_error_formula(x, eps, phase_tau):
    b = beta - x * s
    return (x + eps) * (phase_tau * s[0] / b[0]
                        + (a - phase_tau) * s[1] / b[1]) / a


# Chain: gradient, closed forms and invariances
chain_difference = 0.0
for fraction in (0.2, 0.5, 0.9):
    k = fraction * np.pi / a
    cosine, sine = np.cos(k * a), np.sin(k * a)
    hh = beta @ beta + 2 * beta[0] * beta[1] * cosine
    ss = s @ s + 2 * s[0] * s[1] * cosine
    hs = beta @ s + (beta[0] * s[1] + beta[1] * s[0]) * cosine
    roots = np.sort(np.roots([1 - ss, 2 * hs, -hh]).real)
    for band in (0, 1):
        x = energy(k, band)
        assert abs(x - roots[band]) < 1e-10
        b = beta - x * s
        closed = -a * b[0] * b[1] * sine / (
            x + s @ b + (s[0] * b[1] + s[1] * b[0]) * cosine)
        reference = numerical_slope(k, band)
        assert abs(closed - reference) < 1e-5
        for eps in (0.0, eps_vacuum):
            for phase_tau in (0.0, tau):
                _, full, naive, _ = gradients(k, band, eps=eps,
                                              phase_tau=phase_tau)
                chain_difference = max(chain_difference, abs(full - reference))
                r = relative_error_formula(x, eps, phase_tau)
                assert abs(naive / reference - 1 - r) < 1e-5
        # zero of energy placed at the state itself: naive value is right
        assert abs(gradients(k, band, eps=-x)[2] - reference) < 1e-5
        # change of the naive value with the phase convention
        H, S, _, _ = chain(k, eps=eps_vacuum)
        E, C = eigh(H, S)
        c, T = C[:, band], np.diag([0.0, tau])
        extra = (1j * E[band] * np.vdot(c, (S @ T - T @ S) @ c)).real
        change = (gradients(k, band, eps=eps_vacuum, phase_tau=tau)[2]
                  - gradients(k, band, eps=eps_vacuum)[2])
        assert abs(extra - change) < 1e-10
assert chain_difference < 1e-5

# Degenerate point: equal bonds, compared with a one-orbital chain of period a/2
equal_hop, equal_ov = np.full(2, beta.mean()), np.full(2, s.mean())
k_edge = np.pi / a
H, S, dH, dS = chain(k_edge, eps=eps_vacuum, hop=equal_hop, ov=equal_ov)
E, C = eigh(H, S)
assert abs(E[1] - E[0]) < 1e-10
slopes = np.linalg.eigvalsh(C.conj().T @ (dH - E.mean() * dS) @ C)


def one_orbital(k):
    cosine = np.cos(k * a / 2)
    hop = equal_hop[0] + eps_vacuum * equal_ov[0]
    return (eps_vacuum + 2 * hop * cosine) / (1 + 2 * equal_ov[0] * cosine)


single = [(one_orbital(q + 1e-4) - one_orbital(q - 1e-4)) / 2e-4
          for q in (-k_edge, k_edge)]
assert np.allclose(slopes, np.sort(single), atol=1e-5)


# Hole mass at the valence edge: true curvature and slope of naive gradient
def hole_mass(**options):
    q = 1e-3
    curvature = (energy(k_edge + q, 0, **options) + energy(k_edge - q, 0, **options)
                 - 2 * energy(k_edge, 0, **options)) / q**2
    return -hbar2_over_m / curvature


def naive_hole_mass(**options):
    q = 1e-3
    slope = (gradients(k_edge + q, 0, **options)[2]
             - gradients(k_edge - q, 0, **options)[2]) / (2 * q)
    return -hbar2_over_m / slope


mass = hole_mass()
x_edge = energy(k_edge, 0)
for eps in (0.0, eps_vacuum):
    for phase_tau in (0.0, tau):
        r = relative_error_formula(x_edge, eps, phase_tau)
        wrong = naive_hole_mass(eps=eps, phase_tau=phase_tau)
        assert abs(wrong * (1 + r) / mass - 1) < 1e-3


# Second neighbours, scaled by the ratio of Slater 2p pi overlaps
def pi_overlap(distance):
    p = zeta * distance / bohr
    return np.exp(-p) * (1 + p + 2 * p**2 / 5 + p**3 / 15)


def pi_overlap_quadrature(distance):
    R = distance / bohr
    value, _ = dblquad(lambda rho, z: rho**3 * np.exp(
        -zeta * (np.hypot(rho, z - R / 2) + np.hypot(rho, z + R / 2))),
        0, 14, 0, 14, epsabs=1e-9, epsrel=1e-7)
    return 2 * zeta**5 * value


for distance in (bond_length, a):
    assert abs(pi_overlap(distance) - pi_overlap_quadrature(distance)) < 1e-6
ratio = pi_overlap(a) / pi_overlap(bond_length)
second = (ratio * beta.mean(), ratio * s.mean())

k_mid = 0.5 * np.pi / a
names = ("lower", "upper")
print(f"period a, separation tau: {a:.2f}, {tau:.2f} angstrom")
print(f"beta_1, beta_2: {beta[0]:.2f}, {beta[1]:.2f} eV")
print(f"overlaps s_1, s_2: {s[0]:.2f}, {s[1]:.2f}")
print(f"on-site energy from vacuum: {eps_vacuum:.2f} eV")
k_scan = np.linspace(0, k_edge, 101)
S_min = min(np.linalg.eigvalsh(chain(k)[1])[0] for k in k_scan)
assert S_min > 0
print(f"smallest eigenvalue of S(k): {S_min:.4f}")
print(f"band gap at zone edge: {energy(k_edge, 1) - x_edge:.4f} eV")
print(f"ring minus Bloch levels, largest: {ring_difference:.1e} eV")
print(f"random lattice, formula minus slope: {random_difference:.1e} (model units)")
print(f"chain, formula minus slope: {chain_difference:.1e} eV angstrom")
print(f"k halfway to zone edge: {k_mid:.4f} 1/angstrom")
for band in (0, 1):
    x, full, _, D = gradients(k_mid, band)
    b = beta - x * s
    print(f"{names[band]} band: E - on-site = {x:.4f} eV")
    print(f"  b_1, b_2: {b[0]:.4f}, {b[1]:.4f} eV")
    print(f"  c+S'c, cell phases: {D:.4f} angstrom")
    print(f"  true gradient: {full:.4f} eV angstrom")
    print(f"  numerical slope: {numerical_slope(k_mid, band):.4f} eV angstrom")
    print(f"  group velocity: {full * 1e-8 / hbar_eVs:.3e} cm/s")
    for eps, zero in ((0.0, "on-site"), (eps_vacuum, "vacuum")):
        for phase_tau, kind in ((0.0, "cell"), (tau, "atom")):
            _, full, naive, _ = gradients(k_mid, band, eps=eps,
                                          phase_tau=phase_tau)
            print(f"  naive, {zero} zero, {kind} phases: {naive:.4f} eV angstrom,"
                  f" error {naive - full:+.4f} ({100 * (naive / full - 1):+.1f} %)")
print(f"equal bonds, slopes at degeneracy: {slopes[0]:.4f}, {slopes[1]:.4f} eV angstrom")
print(f"hole mass at valence edge, true: {mass:.4f} m_e")
for eps, zero in ((0.0, "on-site"), (eps_vacuum, "vacuum")):
    for phase_tau, kind in ((0.0, "cell"), (tau, "atom")):
        wrong = naive_hole_mass(eps=eps, phase_tau=phase_tau)
        print(f"  naive mass, {zero} zero, {kind} phases: {wrong:.4f} m_e"
              f" ({100 * (wrong / mass - 1):+.1f} %)")
print(f"Slater pi overlap at {bond_length:.2f} and {a:.2f} angstrom:"
      f" {pi_overlap(bond_length):.4f}, {pi_overlap(a):.4f}")
print(f"second-neighbour beta: {second[0]:.4f} eV, overlap: {second[1]:.4f}")
for band in (0, 1):
    _, full, naive, _ = gradients(k_mid, band, eps=eps_vacuum, second=second)
    assert abs(full - numerical_slope(k_mid, band, eps=eps_vacuum,
                                      second=second)) < 1e-5
    print(f"with second neighbours, {names[band]} gradient: {full:.4f} eV angstrom")
    print(f"  omission error, vacuum zero, cell phases: {naive - full:+.4f} eV angstrom")
print(f"with second neighbours, hole mass: {hole_mass(second=second):.4f} m_e")
print(f"top of upper band from vacuum: {energy(0.0, 1, eps=eps_vacuum):+.4f} eV")
print("verified")
```

Printed output:

```
period a, separation tau: 2.45, 1.20 angstrom
beta_1, beta_2: -2.90, -2.10 eV
overlaps s_1, s_2: 0.14, 0.11
on-site energy from vacuum: -4.50 eV
smallest eigenvalue of S(k): 0.7500
band gap at zone edge: 1.6014 eV
ring minus Bloch levels, largest: 3.8e-15 eV
random lattice, formula minus slope: 3.9e-10 (model units)
chain, formula minus slope: 3.4e-07 eV angstrom
k halfway to zone edge: 0.6411 1/angstrom
lower band: E - on-site = -3.0398 eV
  b_1, b_2: -2.4744, -1.7656 eV
  c+S'c, cell phases: -0.1863 angstrom
  true gradient: 2.9896 eV angstrom
  numerical slope: 2.9896 eV angstrom
  group velocity: 4.542e+07 cm/s
  naive, on-site zero, cell phases: 3.5557 eV angstrom, error +0.5662 (+18.9 %)
  naive, on-site zero, atom phases: 3.5302 eV angstrom, error +0.5407 (+18.1 %)
  naive, vacuum zero, cell phases: 4.3939 eV angstrom, error +1.4043 (+47.0 %)
  naive, vacuum zero, atom phases: 4.3307 eV angstrom, error +1.3411 (+44.9 %)
upper band: E - on-site = 4.3555 eV
  b_1, b_2: -3.5098, -2.5791 eV
  c+S'c, cell phases: 0.2642 angstrom
  true gradient: -6.1941 eV angstrom
  numerical slope: -6.1941 eV angstrom
  group velocity: -9.411e+07 cm/s
  naive, on-site zero, cell phases: -5.0435 eV angstrom, error +1.1506 (-18.6 %)
  naive, on-site zero, atom phases: -5.0800 eV angstrom, error +1.1141 (-18.0 %)
  naive, vacuum zero, cell phases: -6.2323 eV angstrom, error -0.0382 (+0.6 %)
  naive, vacuum zero, atom phases: -6.2311 eV angstrom, error -0.0370 (+0.6 %)
equal bonds, slopes at degeneracy: -6.1250, 6.1250 eV angstrom
hole mass at valence edge, true: 0.1806 m_e
  naive mass, on-site zero, cell phases: 0.1733 m_e (-4.1 %)
  naive mass, on-site zero, atom phases: 0.1735 m_e (-3.9 %)
  naive mass, vacuum zero, cell phases: 0.1402 m_e (-22.4 %)
  naive mass, vacuum zero, atom phases: 0.1415 m_e (-21.7 %)
Slater pi overlap at 1.40 and 2.45 angstrom: 0.2443, 0.0322
second-neighbour beta: -0.3292 eV, overlap: 0.0165
with second neighbours, lower gradient: 4.1511 eV angstrom
  omission error, vacuum zero, cell phases: +1.9207 eV angstrom
with second neighbours, upper gradient: -3.8042 eV angstrom
  omission error, vacuum zero, cell phases: -0.0240 eV angstrom
with second neighbours, hole mass: 0.1544 m_e
top of upper band from vacuum: +2.1667 eV
verified
```
